# Stacking-dependent polarisation in sliding ferroelectrics

Two identical binary honeycomb layers can carry an out-of-plane dipole that reverses when one layer slides over the other. The problems below derive this dipole from symmetry, turn it into a potential step, and apply it to Kelvin probe contrast on a 3R bilayer of $\mathrm{WSe_2}$.

## Conventions

- **Layer.** Each layer has a triangular lattice with constant $a$ and lattice vectors $\mathbf a_1=a(1,0)$, $\mathbf a_2=a(\tfrac12,\tfrac{\sqrt3}{2})$. Site A is at the origin of the cell and site B at $\boldsymbol\tau=(0,a/\sqrt3)$. In $\mathrm{WSe_2}$, A is the W site and B is the projected position of the two Se atoms, one above and one below the W plane.
- **Layer symmetry.** The layer is unchanged by its horizontal mirror $z\to-z$, by a threefold rotation $C_3$ about an A site, and by the vertical mirror $x\to-x$.
- **Shift.** In parallel stacking both layers have the same orientation, and $\mathbf r_0$ is the in-plane shift of the upper layer relative to the lower one. The layer spacing is fixed.
- **Stacking names.** AA is $\mathbf r_0=0$; AB is $\mathbf r_0=\boldsymbol\tau$ (upper A above lower B); BA is $\mathbf r_0=-\boldsymbol\tau$ (upper B above lower A). The saddle-point stacking SP is half a lattice vector, for example $\mathbf a_1/2$. A 3R bilayer is a parallel bilayer at AB or BA.
- **Polarisation.** $P_z$ is the dipole moment per area, in C/m, positive when it points from the lower to the upper layer. The bilayer is neutral, no external field acts, and its ground state is unique for each $\mathbf r_0$, so $P_z(\mathbf r_0)$ is a single-valued function.

## Problem 1: What symmetry demands

Show that $P_z$ is odd in $\mathbf r_0$ for parallel stacking. Find stackings where it must vanish. Then show that antiparallel stacking, with the upper layer turned by half a turn about $z$, has no $P_z$ at any shift.

### Solution

Apply the mirror halfway between the layers. It exchanges them, and each layer keeps its orientation because it has its own horizontal mirror. The layer with in-plane position $\mathbf r_0$ is now the lower one, and the layer at the origin is the upper one. The new shift is therefore $-\mathbf r_0$, while the dipole has changed sign:

$$P_z(-\mathbf r_0)=-P_z(\mathbf r_0).$$

At AA this gives $P_z(0)=0$. At SP, $\mathbf r_0$ and $-\mathbf r_0$ differ by a lattice vector and describe the same bilayer, so $P_z=-P_z=0$.

The vertical mirror leaves $P_z$ unchanged and sends $(x,y)$ to $(-x,y)$. Together with oddness,

$$P_z(x,0)=P_z(-x,0)=-P_z(x,0)=0,$$

so the dipole vanishes along the whole line through AA and SP.

For antiparallel stacking, use inversion about the point midway between the two A-site origins. Inversion is the horizontal mirror followed by a half-turn about $z$. It carries the lower layer to the upper position and turns it by half a turn, which is precisely the upper layer. The same holds in reverse. The bilayer has an inversion centre for every $\mathbf r_0$, and inversion reverses $P_z$. Hence $P_z=0$ at every shift.

## Problem 2: The lowest harmonic

Expand $P_z$ for parallel stacking in reciprocal lattice vectors and keep the shortest ones that contribute.

### Solution

Since $P_z$ has the period of the lattice,

$$P_z(\mathbf r_0)=\sum_{\mathbf G}p_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r_0}.$$

Reality gives $p_{-\mathbf G}=p_{\mathbf G}^*$, and oddness gives $p_{-\mathbf G}=-p_{\mathbf G}$. The constant term therefore vanishes and every other coefficient is imaginary. Rotating the bilayer about $z$ sends $\mathbf r_0$ to $C_3\mathbf r_0$ and keeps $P_z$, so coefficients of $C_3$-related vectors are equal.

The six shortest nonzero vectors have length $g=4\pi/(\sqrt3a)$. They consist of the triplet

$$\mathbf G_1=g\left(\tfrac{\sqrt3}{2},\tfrac12\right),\quad \mathbf G_2=g\left(-\tfrac{\sqrt3}{2},\tfrac12\right),\quad \mathbf G_3=g(0,-1)$$

and its negatives. One real constant $P_1$ is left:

$$\boxed{P_z(\mathbf r_0)=P_1\sum_{j=1}^{3}\sin(\mathbf G_j\cdot\mathbf r_0)}$$

The next shell contains $\mathbf G_1-\mathbf G_2$, which lies along $x$. The vertical mirror sends this vector to its negative, so $p_{-\mathbf G}=p_{\mathbf G}$. Oddness then makes this shell vanish. The first correction comes from the vectors $\pm2\mathbf G_j$. The boxed formula rests on the premise that this and higher harmonics are dropped.

## Problem 3: Values, extremes and the sliding path

Evaluate the formula at the named stackings, show that AB and BA are its extremes, and follow $P_z$ along the straight path from AB through SP to BA.

### Solution

Write $\alpha,\beta,\gamma$ for the three phases $\mathbf G_j\cdot\mathbf r_0$. The triplet sums to zero, so $\gamma=-(\alpha+\beta)$ and

$$\frac{P_z}{P_1}=\sin\alpha+\sin\beta+\sin\gamma=-4\sin\frac\alpha2\,\sin\frac\beta2\,\sin\frac\gamma2 .$$

At AB, $\alpha=\beta=2\pi/3$ and $\gamma=-4\pi/3$. Each sine equals $\sqrt3/2$, and oddness supplies BA:

$$P_{AB}=\frac{3\sqrt3}{2}P_1,\qquad P_{BA}=-\frac{3\sqrt3}{2}P_1.$$

At AA all phases are zero. At SP they are multiples of $\pi$. Both give $P_z=0$, as Problem 1 requires.

For the extremes, vary $\alpha$ and $\beta$ independently. Stationary points obey $\cos\alpha=\cos\beta=\cos(\alpha+\beta)$. The first equality leaves two cases, up to multiples of $2\pi$:

- $\beta=-\alpha$ requires $\cos\alpha=1$, which is AA.
- $\beta=\alpha$ requires $\cos\alpha=\cos2\alpha$, which gives $\alpha=0$ or $\alpha=\pm2\pi/3$: AA, AB and BA.

A smooth periodic function reaches its maximum and minimum at stationary points. Comparing the values shows that AB and BA are these extremes.

Equivalent positions of AB and BA are $(a/2,\,-a/(2\sqrt3))$ and $(a/2,\,a/(2\sqrt3))$, with SP at $(a/2,0)$ between them. On this path set $\theta=2\pi y/(\sqrt3a)$, which runs from $-\pi/3$ to $\pi/3$. Then

$$P_z=-P_1(2\sin\theta+\sin2\theta).$$

Its derivative with respect to $\theta$ is $-2P_1(\cos\theta+\cos2\theta)$. On the path $\cos\theta\ge\tfrac12$ and $\cos2\theta\ge-\tfrac12$, so the bracket is not negative. For $P_1>0$ the dipole falls steadily from $P_{AB}$ to $P_{BA}$, over a slide of length $a/\sqrt3$.

## Problem 4: A pair model for the amplitude

Let an upper A site and a lower B site at lateral distance $\rho$ contribute a dipole $u(\rho)=u_0e^{-\rho^2/(2s^2)}$. The mirrored pair, upper B and lower A, contributes $-u(\rho)$. Like pairs contribute nothing. Find $P_1$ and check the truncation of Problem 2 within this model.

### Solution

With cell area $A_c=\sqrt3a^2/2$ and lattice vectors $\mathbf R$,

$$P_z=\frac1{A_c}\sum_{\mathbf R}\left[u(|\mathbf r_0-\boldsymbol\tau-\mathbf R|)-u(|\mathbf r_0+\boldsymbol\tau-\mathbf R|)\right].$$

Poisson summation turns each lattice sum into $\frac1{A_c}\sum_{\mathbf G}\hat u(G)e^{i\mathbf G\cdot\mathbf r}$, where $\hat u$ is the two-dimensional Fourier transform

$$\hat u(G)=2\pi s^2u_0\,e^{-G^2s^2/2}.$$

Combining $\mathbf G$ with $-\mathbf G$ gives the term $\frac{4\hat u(G)}{A_c^2}\sin(\mathbf G\cdot\boldsymbol\tau)\sin(\mathbf G\cdot\mathbf r_0)$. For the shortest triplet $\sin(\mathbf G_j\cdot\boldsymbol\tau)=\sqrt3/2$, so

$$P_1=\frac{2\sqrt3\,\hat u(g)}{A_c^2}.$$

The $2\mathbf G_j$ terms have $\sin(2\mathbf G_j\cdot\boldsymbol\tau)=-\sqrt3/2$. At AB the second sine factor also changes sign, so their product is positive. Relative to the first harmonic, the correction at AB is

$$\frac{\hat u(2g)}{\hat u(g)}=e^{-3g^2s^2/2}.$$

For an assumed range $s/a=$ 0.3, this ratio is 0.082 percent. The direct lattice sum at AB exceeds the first-harmonic value by 0.082 percent.

The model also shows the antiparallel cancellation. There the upper B site sits at $\mathbf r_0-\boldsymbol\tau$, so both kinds of unlike pair have the lateral separations $\mathbf r_0-\boldsymbol\tau-\mathbf R$, and their dipoles cancel term by term.

## Problem 5: From dipole to potential step

Find the difference in electrostatic potential between the vacuum above and below a laterally uniform bilayer domain.

### Solution

Let $\rho_c(z)$ be the charge density averaged over the plane and $\varphi(z)$ the averaged potential. Poisson's equation is $\varphi''=-\rho_c/\varepsilon_0$. The bilayer is neutral and no external field acts, so $\varphi'$ vanishes on both sides. Integration by parts gives

$$\Delta\varphi=\int\varphi'\,dz=\big[z\varphi'\big]-\int z\varphi''\,dz=\frac1{\varepsilon_0}\int z\rho_c\,dz=\frac{P_z}{\varepsilon_0}.$$

The side towards which the dipole points has the higher potential. No dielectric constant of the layers appears, because $\rho_c$ is the total charge density and already contains their electronic response.

## Problem 6: What the Kelvin probe reads

A flat metal probe at bias $V$ hangs a distance $h$ above a grounded metal electrode that carries the bilayer. The probe and electrode have work functions $\Phi_t$ and $\Phi_s$. Find the bias at which the probe carries no charge, first over one domain and then over a mixture.

Premises: the probe and domains are wide compared with $h$, so the plate formula holds locally. The dipole $P_z$ does not respond to the field in the gap or to the electrode. The contact between electrode and bilayer adds a potential $\delta$ that is the same for all domains.

### Solution

The potentials just outside the two metals are $V-\Phi_t/e$ and $-\Phi_s/e$. Their difference is the sum of $\delta$, the bilayer step and the drop across the gap. With charge density $\sigma_t$ on the probe,

$$V-\frac{\Phi_t-\Phi_s}{e}=\delta+\frac{P_z}{\varepsilon_0}+\frac{\sigma_th}{\varepsilon_0}.$$

Define $V_c=(\Phi_t-\Phi_s)/e+\delta$. Then $\sigma_t=\frac{\varepsilon_0}{h}\left(V-V_c-\frac{P_z}{\varepsilon_0}\right)$. Over one domain the charge vanishes at $V^*=V_c+P_z/\varepsilon_0$. At this bias, changing $h$ drives no current, which is the Kelvin condition.

The unknown $V_c$ drops out of the contrast between AB and BA:

$$\boxed{\Delta V=V^*_{AB}-V^*_{BA}=\frac{2P_{AB}}{\varepsilon_0}=\frac{3\sqrt3\,P_1}{\varepsilon_0}}$$

If a fraction $f$ of the probe area faces AB and the rest faces BA, zero total charge requires

$$V^*=V_c+(2f-1)\frac{P_{AB}}{\varepsilon_0}.$$

A probe that covers both domains equally reads $V_c$, midway between the two domain values.

## Problem 7: Domain contrast of a 3R bilayer of WSe₂

A Kelvin map of a parallel $\mathrm{WSe_2}$ bilayer on a grounded electrode is given for this exercise. The null bias is higher over AB than over BA by $\Delta V=$ 120 mV, with the probe wholly over one domain each time. Find the dipole density, $P_1$, the dipole per cell and the equivalent charge transfer. Predict the reading for intermediate stackings, for a mixed probe area, and for an antiparallel bilayer.

The bilayer is assumed to share the lattice constant $a=$ 3.282 Å and the layer spacing $c/2$ of the 2H crystal, with $c=$ 12.96 Å (300 K values listed by arXiv:1605.07067). The 2H cell contains two layers, hence the factor one half.

### Solution

**Dipole density.** Problem 6 gives $P_{AB}=\varepsilon_0\Delta V/2=$ 5.31 × 10⁻¹³ C/m, and Problem 3 gives $P_1=2P_{AB}/(3\sqrt3)=$ 2.04 × 10⁻¹³ C/m. Both are positive: the AB dipole points upwards and the BA dipole downwards.

**Dipole per cell.** The cell area is $A_c=\sqrt3a^2/2=$ 0.0933 nm². The dipole per cell is $P_{AB}A_c=$ 0.0149 debye.

**Equivalent charge.** Represent the dipole by charges $\pm q$ per cell on two planes separated by $c/2$. Then

$$q=\frac{P_{AB}A_c}{c/2},$$

which is 4.77 × 10⁻⁴ elementary charges per cell. In AB the upper plane is positive. This $q$ restates the dipole for the chosen plane separation.

**Slide.** Reversing the dipole takes a relative displacement $a/\sqrt3=$ 1.89 Å.

**Intermediate stackings.** Let each stacking in the table fill the area under the probe. The reading relative to $V_c$ is $P_z/\varepsilon_0$:

| Stacking | $P_z/P_1$ | $V^*-V_c$ (mV) |
|---|---|---|
| AA | 0 | 0 |
| AB | $3\sqrt3/2$ | 60.0 |
| Halfway from AB to SP | $1+\sqrt3/2$ | 43.1 |
| SP | 0 | 0 |
| BA | $-3\sqrt3/2$ | −60.0 |

**Mixed area.** With a fraction $f=$ 0.8 of the probe over AB and the rest over BA, the reading is $V^*-V_c=$ 36.0 mV. Taking this value for the full AB step would underestimate $P_{AB}$ by the factor $2f-1$.

**Antiparallel bilayer.** By Problem 1, $P_z=0$ for every shift. Under the premises of Problem 6, all its domains give the reading $V_c$, and the stacking contrast is zero.